# Random Defects, Chance Neighbours and Apparent Cascade Clusters: verification in Python

```python
"""
Result under test: for independent, uniformly placed defects of density n,
the probability of a neighbour within r is P = 1 - exp(-mu), with
mu = n * 4 pi r^3 / 3. Linking all pairs closer than r then creates clusters
although the positions carry no correlation.
Symbols: N defects in a periodic cube of edge L; f1, f2 = fractions of defects
that are isolated or in clusters of exactly two; S = mean size of the cluster
containing a random defect; q = fraction of defects with a planted partner at
distance b. Lengths in nm, densities in nm^-3, energies in eV.
Example: Al vacancies in AlN; material values are rough typical ones.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import gamma

rng = np.random.default_rng(20)
density = 0.2
edge = 20.0
number = int(round(density * edge**3))
cutoffs = [0.35, 0.7, 1.0, 1.6]
runs = 60


def sphere(r):
    return 4 * np.pi * r**3 / 3


def union_ratio(x):
    """Union volume of two equal spheres, separation x radii, over one sphere."""
    return 1 + 0.75 * x - x**3 / 16


def pair_cluster_fraction(mu):
    return mu * quad(lambda x: 3 * x**2 * np.exp(-mu * union_ratio(x)), 0, 1)[0]


def find_links(points, box, r):
    return cKDTree(points, boxsize=box).query_pairs(r, output_type="ndarray")


def neighbour_counts(count, links):
    return np.bincount(links.ravel(), minlength=count)


def cluster_sizes(count, links):
    graph = coo_matrix((np.ones(len(links)), (links[:, 0], links[:, 1])),
                       shape=(count, count))
    return np.bincount(connected_components(graph, directed=False)[1])


def check_mean(samples, expected):
    """Compare a sample mean with a prediction, within 4.5 standard errors."""
    samples = np.asarray(samples, dtype=float)
    error = samples.std(ddof=1) / np.sqrt(len(samples))
    assert abs(samples.mean() - expected) < 4.5 * error, (
        samples.mean(), expected, error)


# Random configurations, analysed with every cutoff
data = {r: [] for r in cutoffs}
nearest = []
p_tolerated = 0.05
r_tolerated = (-3 * np.log(1 - p_tolerated) / (4 * np.pi * density))**(1 / 3)
linked_tolerated = []
for _ in range(runs):
    points = rng.random((number, 3)) * edge
    distances = cKDTree(points, boxsize=edge).query(points, k=2)[0][:, 1]
    nearest.append(distances.mean())
    linked_tolerated.append(np.mean(distances < r_tolerated))
    for r in cutoffs:
        links = find_links(points, edge, r)
        degree = neighbour_counts(number, links)
        sizes = cluster_sizes(number, links)
        data[r].append([np.mean(degree > 0), 2 * np.sum(sizes == 2) / number,
                        np.sum(sizes**2) / number, sizes.max(),
                        np.sum(sizes >= 5), len(links),
                        np.mean(degree * (degree - 1))])

wigner_seitz = (3 / (4 * np.pi * density))**(1 / 3)
mean_nearest = gamma(4 / 3) * wigner_seitz
check_mean(nearest, mean_nearest)
check_mean(linked_tolerated, p_tolerated)

print(f"vacancy density: {density:.2f} nm^-3 = {density * 1e21:.1e} cm^-3")
print(f"cell edge: {edge:.0f} nm; vacancies in cell: {number}")
print(f"random configurations averaged: {runs}")
print(f"radius a where mu = 1: {wigner_seitz:.3f} nm")
print(f"mean nearest distance: formula {mean_nearest:.4f} nm, "
      f"simulated {np.mean(nearest):.4f} nm")
print(f"cutoff for 5% chance links: {r_tolerated:.3f} nm")

for r in cutoffs:
    table = np.array(data[r])
    mu = density * sphere(r)
    hit = sphere(r) / edge**3
    p_poisson = 1 - np.exp(-mu)
    p_cell = 1 - (1 - hit)**(number - 1)
    f2 = pair_cluster_fraction(mu)
    pair_total = number * (number - 1) / 2
    pair_mean = pair_total * hit
    pair_sd = np.sqrt(pair_total * hit * (1 - hit))
    check_mean(table[:, 0], p_cell)
    check_mean(table[:, 1], f2)
    check_mean(table[:, 5], pair_mean)
    check_mean(table[:, 6], (number - 1) * (number - 2) * hit**2)
    assert abs(p_poisson - p_cell) < 2e-3
    mean = table.mean(axis=0)
    print(f"r = {r:.2f} nm: mu = {mu:.4f}, P = {p_poisson:.4f}, "
          f"finite-cell P = {p_cell:.4f}, simulated {mean[0]:.4f}")
    print(f"  f2 = {f2:.4f}, simulated {mean[1]:.4f}; "
          f"fraction in clusters of 3 or more = {p_poisson - f2:.4f}")
    print(f"  linked pairs per cell: {pair_mean:.1f}, "
          f"standard deviation {pair_sd:.1f}, simulated mean {mean[5]:.1f}")
    print(f"  simulated: S = {mean[2]:.3f}, largest cluster = {mean[3]:.1f} "
          f"defects, clusters of 5 or more = {mean[4]:.2f}")
    if r in (0.7, 1.0):
        assert 1 + mu < mean[2] < 1 / (1 - mu)
        print(f"  bounds on S: {1 + mu:.3f} to {1 / (1 - mu):.3f}")

# Variance of the pair count, tested in a smaller cell with many samples
small_number, small_edge, small_r = 200, 10.0, 1.0
pair_counts = [len(find_links(rng.random((small_number, 3)) * small_edge,
                              small_edge, small_r)) for _ in range(4000)]
small_hit = sphere(small_r) / small_edge**3
small_variance = small_number * (small_number - 1) / 2 * small_hit * (1 - small_hit)
variance_ratio = np.var(pair_counts, ddof=1) / small_variance
assert abs(variance_ratio - 1) < 0.1  # about 4.5 sampling errors
print(f"pair-count variance, simulated over formula: {variance_ratio:.3f}")

# Does the largest cluster keep its share when the cell grows?
large_edge = 2 * edge
large_number = 8 * number
large_share = {1.0: [], 1.6: []}
for _ in range(6):
    points = rng.random((large_number, 3)) * large_edge
    for r in large_share:
        sizes = cluster_sizes(large_number, find_links(points, large_edge, r))
        large_share[r].append(sizes.max() / large_number)
shares = {}
for r in large_share:
    shares[r] = (np.array(data[r])[:, 3].mean() / number, np.mean(large_share[r]))
    print(f"largest-cluster share at {r:.1f} nm: {shares[r][0]:.4f} "
          f"({edge:.0f} nm cell), {shares[r][1]:.4f} ({large_edge:.0f} nm cell)")
assert shares[1.0][1] < 0.5 * shares[1.0][0]
assert min(shares[1.6]) > 0.5 and abs(shares[1.6][0] - shares[1.6][1]) < 0.05

# Genuine close pairs planted at unchanged total density
q, partner_distance = 0.10, 0.31
planted_pairs = int(round(q * number / 2))
observed = {r: [] for r in cutoffs}
for _ in range(runs):
    points = rng.random((number - planted_pairs, 3)) * edge
    direction = rng.normal(size=(planted_pairs, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    partners = np.mod(points[:planted_pairs] + partner_distance * direction, edge)
    points = np.vstack([points, partners])
    for r in cutoffs:
        degree = neighbour_counts(number, find_links(points, edge, r))
        observed[r].append(np.mean(degree > 0))
print(f"planted: fraction q = {q:.2f}, partner distance {partner_distance:.2f} nm")
genuine_shares = []
for r in cutoffs:
    mu_eff = density * sphere(r) * (
        1 - q + q / 2 * union_ratio(partner_distance / r))
    p_observed = 1 - (1 - q) * np.exp(-mu_eff)
    check_mean(observed[r], p_observed)
    genuine_shares.append(q / p_observed)
    print(f"  r = {r:.2f} nm: P_obs = {p_observed:.4f}, simulated "
          f"{np.mean(observed[r]):.4f}, genuine share = {q / p_observed:.3f}")
assert np.all(np.diff(genuine_shares) < 0)

# Neglected effect: vacancies sit on the Al sublattice of wurtzite AlN
a_axis, c_axis = 0.311, 0.498
cell = np.array([a_axis, np.sqrt(3) * a_axis, c_axis])
basis = np.array([[0, 0, 0], [0.5, 0.5, 0], [0.5, 1 / 6, 0.5], [0, 2 / 3, 0.5]])
repeats = np.array([32, 18, 20])
grid = np.stack(np.meshgrid(*[np.arange(m) for m in repeats], indexing="ij"),
                axis=-1).reshape(-1, 1, 3)
sites = ((grid + basis) * cell).reshape(-1, 3)
lattice_box = repeats * cell
site_density = len(sites) / np.prod(lattice_box)
site_fraction = density / site_density
site_tree = cKDTree(sites, boxsize=lattice_box)
print(f"rough AlN axes: a = {a_axis:.3f} nm, c = {c_axis:.3f} nm")
print(f"Al site density: {site_density:.2f} nm^-3; "
      f"vacant fraction: {100 * site_fraction:.3f} %")
vacancy_sets = [sites[rng.random(len(sites)) < site_fraction] for _ in range(300)]
for r, tolerance in ((0.35, 0.005), (1.0, 0.012)):  # several sampling errors
    shell_sites = len(site_tree.query_ball_point(sites[0], r)) - 1
    p_lattice = 1 - (1 - site_fraction)**shell_sites
    linked = sum(np.sum(neighbour_counts(len(s), find_links(s, lattice_box, r)) > 0)
                 for s in vacancy_sets)
    simulated = linked / sum(len(s) for s in vacancy_sets)
    assert abs(simulated - p_lattice) < tolerance
    print(f"  lattice, r = {r:.2f} nm: {shell_sites} sites, "
          f"P = {p_lattice:.4f}, simulated {simulated:.4f}")

# Neglected effect: density varies with depth (slow on the scale of r)
straggle = 30.0
mu_one = density * sphere(1.0)


def profile(z):
    return np.exp(-z**2 / (2 * straggle**2))


profile_mean = quad(profile, -edge / 2, edge / 2)[0] / edge
p_in_cell = quad(lambda z: profile(z) / profile_mean
                 * (1 - np.exp(-mu_one * profile(z) / profile_mean)),
                 -edge / 2, edge / 2)[0] / edge
profile_area = quad(profile, -8 * straggle, 8 * straggle)[0]
p_implant = quad(lambda z: profile(z) * (1 - np.exp(-mu_one * profile(z))),
                 -8 * straggle, 8 * straggle)[0] / profile_area
print(f"depth profile, rough straggle {straggle:.0f} nm, r = 1.00 nm:")
print(f"  P in cell at same mean density: {p_in_cell:.4f}")
print(f"  P averaged over all vacancies of implant, peak density n: {p_implant:.4f}")

# Neglected effect: four independent species linked together
print(f"four species of density n each, r = 1.00 nm: "
      f"mu = {4 * mu_one:.3f}, P = {1 - np.exp(-4 * mu_one):.4f}")

# Neglected effects: motion and electrostatic repulsion of vacancies
barrier, attempt_rate, permittivity, charge = 2.5, 1e13, 9.0, 3
boltzmann_ev = const.k / const.e
print(f"rough barrier {barrier:.1f} eV, attempt rate {attempt_rate:.0e} s^-1")
for temperature in (300.0, 1500.0):
    hop_rate = attempt_rate * np.exp(-barrier / (boltzmann_ev * temperature))
    print(f"  hop rate at {temperature:.0f} K: {hop_rate:.1e} s^-1")
repulsion = charge**2 * const.e / (
    4 * np.pi * const.epsilon_0 * permittivity * 1e-9)
print(f"unscreened repulsion at 1.00 nm (charge -{charge}, rough relative "
      f"permittivity {permittivity:.0f}): {repulsion:.2f} eV")
print(f"thermal energy at 1500 K: {boltzmann_ev * 1500:.3f} eV")
print("all good")
```

Printed output:

```
vacancy density: 0.20 nm^-3 = 2.0e+20 cm^-3
cell edge: 20 nm; vacancies in cell: 1600
random configurations averaged: 60
radius a where mu = 1: 1.061 nm
mean nearest distance: formula 0.9473 nm, simulated 0.9487 nm
cutoff for 5% chance links: 0.394 nm
r = 0.35 nm: mu = 0.0359, P = 0.0353, finite-cell P = 0.0353, simulated 0.0344
  f2 = 0.0340, simulated 0.0332; fraction in clusters of 3 or more = 0.0013
  linked pairs per cell: 28.7, standard deviation 5.4, simulated mean 28.1
  simulated: S = 1.036, largest cluster = 2.5 defects, clusters of 5 or more = 0.00
r = 0.70 nm: mu = 0.2874, P = 0.2498, finite-cell P = 0.2496, simulated 0.2476
  f2 = 0.1852, simulated 0.1830; fraction in clusters of 3 or more = 0.0646
  linked pairs per cell: 229.7, standard deviation 15.2, simulated mean 227.9
  simulated: S = 1.335, largest cluster = 5.1 defects, clusters of 5 or more = 1.20
  bounds on S: 1.287 to 1.403
r = 1.00 nm: mu = 0.8378, P = 0.5673, finite-cell P = 0.5672, simulated 0.5668
  f2 = 0.2337, simulated 0.2342; fraction in clusters of 3 or more = 0.3337
  linked pairs per cell: 669.8, standard deviation 25.9, simulated mean 667.6
  simulated: S = 2.432, largest cluster = 11.7 defects, clusters of 5 or more = 31.20
  bounds on S: 1.838 to 6.164
r = 1.60 nm: mu = 3.4315, P = 0.9677, finite-cell P = 0.9677, simulated 0.9670
  f2 = 0.0200, simulated 0.0190; fraction in clusters of 3 or more = 0.9476
  linked pairs per cell: 2743.4, standard deviation 52.3, simulated mean 2752.3
  simulated: S = 1213.048, largest cluster = 1391.8 defects, clusters of 5 or more = 10.37
pair-count variance, simulated over formula: 0.989
largest-cluster share at 1.0 nm: 0.0073 (20 nm cell), 0.0011 (40 nm cell)
largest-cluster share at 1.6 nm: 0.8699 (20 nm cell), 0.8650 (40 nm cell)
planted: fraction q = 0.10, partner distance 0.31 nm
  r = 0.35 nm: P_obs = 0.1312, simulated 0.1294, genuine share = 0.762
  r = 0.70 nm: P_obs = 0.3182, simulated 0.3163, genuine share = 0.314
  r = 1.00 nm: P_obs = 0.5978, simulated 0.5973, genuine share = 0.167
  r = 1.60 nm: P_obs = 0.9663, simulated 0.9671, genuine share = 0.103
rough AlN axes: a = 0.311 nm, c = 0.498 nm
Al site density: 47.95 nm^-3; vacant fraction: 0.417 %
  lattice, r = 0.35 nm: 12 sites, P = 0.0489, simulated 0.0459
  lattice, r = 1.00 nm: 208 sites, P = 0.5808, simulated 0.5805
depth profile, rough straggle 30 nm, r = 1.00 nm:
  P in cell at same mean density: 0.5674
  P averaged over all vacancies of implant, peak density n: 0.4308
four species of density n each, r = 1.00 nm: mu = 3.351, P = 0.9650
rough barrier 2.5 eV, attempt rate 1e+13 s^-1
  hop rate at 300 K: 1.0e-29 s^-1
  hop rate at 1500 K: 4.0e+04 s^-1
unscreened repulsion at 1.00 nm (charge -3, rough relative permittivity 9): 1.44 eV
thermal energy at 1500 K: 0.129 eV
all good
```
